# Surface roughness elements for a hard wall with a linear potential: test program

```python
# Result under test: a carrier in V(z) = f*z (z > 0) with a hard wall at z = 0
# has first-order wall-displacement elements
#     M_jn = (hbar^2 / 2m) * phi_j'(0) * phi_n'(0),   |M_jn| = f,
# for all levels j, n and every mass m.
# f: charge times field (eV/angstrom); phi_n: normalized bound states;
# kin: hbar^2/(2m) in eV angstrom^2. Lengths in angstrom, energies in eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

KIN_FREE = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e20   # eV angstrom^2
E2_EPS0 = sc.e / sc.epsilon_0 * 1e10                # eV angstrom
MV_CM = 0.01                                      # eV/angstrom per MV/cm
GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(600)


def sine_basis(length, size, wall=0.0):
    """Quadrature nodes, weights, wave numbers and sine functions."""
    z = wall + 0.5 * length * (GAUSS_X + 1)
    weights = 0.5 * length * GAUSS_W
    waves = np.pi * np.arange(1, size + 1) / length
    sines = np.sqrt(2 / length) * np.sin(np.outer(z - wall, waves))
    return z, weights, waves, sines


def solve(potential, kin, wall=0.0, length=300.0, size=250):
    """Three lowest levels, displacement elements, states on the nodes."""
    z, weights, waves, sines = sine_basis(length, size, wall)
    ham = np.diag(kin * waves**2)
    ham += sines.T @ ((weights * potential(z))[:, None] * sines)
    energies, coef = eigh(ham, subset_by_index=[0, 2])
    slopes = np.sqrt(2 / length) * waves @ coef
    coef = coef * np.sign(slopes)
    slopes = np.abs(slopes)
    cosines = np.sqrt(2 / length) * np.cos(np.outer(z - wall, waves))
    return {"E": energies, "M": kin * np.outer(slopes, slopes),
            "z": z, "w": weights, "phi": sines @ coef,
            "dphi": (cosines * waves) @ coef}


def mean_matrix(solution, values):
    """Matrix elements of a function of z between the three states."""
    phi = solution["phi"]
    return phi.T @ ((solution["w"] * values)[:, None] * phi)


def corrugated_splitting(lower, upper, amplitude, force, kin, k_start):
    """Resonant splitting for a wall at amplitude*cos(q x).

    Coordinates follow the wall; the complete transformed Hamiltonian is used.
    """
    size = 60
    z, weights, waves, sines = sine_basis(200.0, size)
    cosines = np.sqrt(2 / 200.0) * np.cos(np.outer(z, waves))
    deriv = sines.T @ (weights[:, None] * cosines * waves)
    kinetic_z = np.diag(waves**2)
    normal = kin * kinetic_z + force * sines.T @ ((weights * z)[:, None] * sines)
    levels = eigh(normal, eigvals_only=True)
    k_final = -np.sqrt(k_start**2 + (levels[upper] - levels[lower]) / kin)
    k_all = k_start + np.arange(-2, 3) * (k_final - k_start)
    height = 0.5 * amplitude * (np.eye(5, k=1) + np.eye(5, k=-1))
    tilt = (k_all[:, None] - k_all[None, :]) * height
    cross = np.kron(-k_all[:, None] * tilt, deriv)
    ham = np.kron(np.diag(kin * k_all**2), np.eye(size))
    ham += np.kron(np.eye(5), normal) + force * np.kron(height, np.eye(size))
    ham += kin * (cross + cross.T + np.kron(tilt @ tilt.T, kinetic_z))
    values = eigh(ham, eigvals_only=True)
    target = levels[upper] + kin * k_start**2
    pair = values[np.argsort(np.abs(values - target))[:2]]
    return abs(pair[0] - pair[1])


def finite_barrier(barrier, force, kin):
    """Elements and outside probabilities for a flat barrier at z < 0."""
    kappa = (force / kin) ** (1 / 3)
    unit = force / kappa
    zeros, slope_zeros = ai_zeros(3)[:2]
    at_wall, outside = [], []
    for zero, slope_zero in zip(zeros, slope_zeros):
        def mismatch(energy):
            value, slope = airy(-energy / unit)[:2]
            return kappa * slope - np.sqrt((barrier - energy) / kin) * value
        energy = brentq(mismatch, -slope_zero * unit, -zero * unit, xtol=1e-14)
        value, slope = airy(-energy / unit)[:2]
        decay = np.sqrt((barrier - energy) / kin)
        inside_norm = (slope**2 + energy / unit * value**2) / kappa
        outside_norm = value**2 / (2 * decay)
        norm = inside_norm + outside_norm
        at_wall.append(abs(value) / np.sqrt(norm))
        outside.append(outside_norm / norm)
    return barrier * np.outer(at_wall, at_wall), np.array(outside)


# Rough typical inputs for a gated channel on acceptor-doped Ga2O3
field, mass, temperature = 1.0, 0.28, 300.0
roughness, barrier = 3.0, 1.5
eps_channel, eps_oxide = 10.0, 9.0
acceptors_cm3, electrons_cm2, breakdown = 1e18, 5e11, 8.0
force = field * MV_CM
kin = KIN_FREE / mass
kappa = (force / kin) ** (1 / 3)
airy_zeros = ai_zeros(3)[0]


def linear(z):
    return force * z


base = solve(linear, kin)
levels = base["E"]
assert np.allclose(levels, -airy_zeros * force / kappa, rtol=1e-6)
assert np.allclose(base["M"], force, rtol=5e-4)
basis_shift = np.max(np.abs(base["M"] - solve(linear, kin, size=180)["M"]))
assert basis_shift < 1e-3 * force
mean_z = np.diag(mean_matrix(base, base["z"]))
assert np.allclose(mean_z, 2 * levels / (3 * force), rtol=1e-5)

# Mass and field: same box for all, no rescaling
mass_results = []
for trial_mass in (0.07, 0.28, 0.9):
    result = solve(linear, KIN_FREE / trial_mass)
    assert np.allclose(result["M"], force, rtol=5e-4)
    mass_results.append((trial_mass, result["E"][0], result["M"]))
triple = solve(lambda z: 3 * force * z, kin)
assert np.allclose(triple["M"], 3 * force, rtol=5e-4)

# Intersubband identity: the force part vanishes, the derivative part remains
derivative = base["phi"].T @ (base["w"][:, None] * base["dphi"])
identity = force * mean_matrix(base, np.ones_like(base["z"]))
identity += (levels[:, None] - levels[None, :]) * derivative
assert np.allclose(identity, base["M"], rtol=1e-3)

# Full corrugated-wall calculation of the intersubband elements
amplitude = 0.1
gaps = {}
for pair in ((0, 1), (0, 2), (1, 2)):
    gap = corrugated_splitting(*pair, amplitude, force, kin, 0.5 * kappa)
    gaps[pair] = gap / amplitude
    # remaining difference: higher orders in the small amplitude
    assert abs(gaps[pair] / force - 1) < 1e-2

# Bent potential from uniform acceptor charge
acceptors = acceptors_cm3 * 1e-24
depletion_width = force * eps_channel / (E2_EPS0 * acceptors)


def bent(z):
    return force * (z - z**2 / (2 * depletion_width))


bent_solution = solve(bent, kin)
bent_elements = bent_solution["M"]
moved = (solve(bent, kin, wall=0.5)["E"] - solve(bent, kin, wall=-0.5)["E"])
assert np.allclose(moved, np.diag(bent_elements), rtol=5e-4)
bent_force = force * (1 - bent_solution["z"] / depletion_width)
assert np.allclose(np.diag(mean_matrix(bent_solution, bent_force)),
                   np.diag(bent_elements), rtol=5e-4)
assert bent_elements[0, 0] - bent_elements[2, 2] > 0.01 * force

# Field of the channel electrons, frozen in the bare lowest state
electrons = electrons_cm2 * 1e-16
own_surface_force = E2_EPS0 * electrons / eps_channel


def fraction_beyond(z):
    argument = kappa * z + airy_zeros[0]
    value, slope = airy(argument)[:2]
    return (slope**2 - argument * value**2) / airy(airy_zeros[0])[1] ** 2


grid = np.linspace(0, 300, 30001)
own_potential = own_surface_force * cumulative_trapezoid(
    fraction_beyond(grid), grid, initial=0)
own_solution = solve(
    lambda z: force * z + np.interp(z, grid, own_potential), kin)
own_elements = own_solution["M"]
own_force = force + own_surface_force * fraction_beyond(own_solution["z"])
assert np.allclose(np.diag(mean_matrix(own_solution, own_force)),
                   np.diag(own_elements), rtol=5e-4)
mean_fraction = mean_matrix(base, fraction_beyond(base["z"]))[0, 0]
assert abs(mean_fraction - 0.5) < 1e-5

# Finite barrier and its hard-wall limit
barrier_elements, outside = finite_barrier(barrier, force, kin)
assert np.allclose(np.diag(barrier_elements), force * (1 - outside), rtol=1e-8)
high_elements, _ = finite_barrier(1000.0, force, kin)
assert np.allclose(high_elements, force, rtol=1e-3)

# Further neglected effects
thermal = sc.k * temperature / sc.e
image_strength = (E2_EPS0 / (4 * np.pi) * (eps_channel - eps_oxide)
                  / (4 * eps_channel * (eps_channel + eps_oxide)))
image_force = image_strength * mean_matrix(base, base["z"] ** -2.0)[0, 0]
oxide_force = force * eps_channel / eps_oxide
tunnel_exponent = 4 * (barrier - levels[0]) ** 1.5 / (
    3 * np.sqrt(kin) * oxide_force)
tunnel_length = (barrier - levels[0]) / oxide_force
density_states = 1 / (2 * np.pi * kin)            # both spins, one valley
filling = electrons / (density_states * thermal)
second_ratio = np.exp(-(levels[1] - levels[0]) / thermal)
screen_wave = E2_EPS0 * electrons / ((eps_channel + eps_oxide) * thermal)
thermal_wave = np.sqrt(thermal / kin)
screen_factor = 1 / (1 + screen_wave / thermal_wave)

print(f"normal field: {field:.2f} MV/cm")
print(f"charge times field f: {force:.5f} eV/angstrom")
print(f"mass: {mass:.2f} free-electron masses")
print(f"hbar^2/2m: {kin:.3f} eV angstrom^2")
print(f"Airy length 1/kappa: {1 / kappa:.3f} angstrom")
for n in range(3):
    print(f"level {n + 1}: E = {levels[n]:.4f} eV, "
          f"mean z = {mean_z[n]:.2f} angstrom")
for j, n in ((0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2)):
    print(f"M{j + 1}{n + 1}: {base['M'][j, n]:.6f} eV/angstrom")
print(f"M11 converted: {base['M'][0, 0] / MV_CM:.4f} MV/cm times e")
print(f"largest M shift, 180 to 250 sines: {basis_shift:.1e} eV/angstrom")
for trial_mass, ground, elements in mass_results:
    print(f"mass {trial_mass:.2f}: E1 = {ground:.4f} eV, M11 = "
          f"{elements[0, 0]:.6f}, M13 = {elements[0, 2]:.6f} eV/angstrom")
print(f"M13 at three times the field: {triple['M'][0, 2]:.6f} eV/angstrom")
print(f"<1|d/dz|2>: {derivative[0, 1]:.5f} 1/angstrom")
print(f"corrugation amplitude: {amplitude:.2f} angstrom")
for (j, n), value in gaps.items():
    print(f"splitting/amplitude, levels {j + 1},{n + 1}: "
          f"{value:.6f} eV/angstrom")
print(f"rms roughness: {roughness:.1f} angstrom")
print(f"f times rms roughness: {force * roughness:.4f} eV")
print(f"same / (E2-E1): {force * roughness / (levels[1] - levels[0]):.3f}")
print(f"acceptor density: {acceptors_cm3:.1e} cm^-3")
print(f"depletion width: {depletion_width:.1f} angstrom")
print(f"depletion energy drop: {force * depletion_width / 2:.2f} eV")
print("acceptor curvature, M11 M22 M33 over f: "
      + " ".join(f"{v / force:.4f}" for v in np.diag(bent_elements)))
print(f"electron density: {electrons_cm2:.1e} cm^-2")
print(f"electrons' surface field: {own_surface_force / MV_CM:.4f} MV/cm")
print("electrons' own field, M11 M22 M33 over f: "
      + " ".join(f"{v / force:.4f}" for v in np.diag(own_elements)))
print(f"barrier: {barrier:.2f} eV")
print("flat finite barrier, no oxide field, M11 M22 M33 over f: "
      + " ".join(f"{v / force:.4f}" for v in np.diag(barrier_elements)))
print(f"permittivities: {eps_channel:.1f} channel, {eps_oxide:.1f} oxide")
print(f"mean image force / f, level 1: {image_force / force:.4f}")
print(f"tunnelling exponent, channel mass in oxide, without electrons' field: {tunnel_exponent:.1f}")
print(f"tunnelling path in oxide, without electrons' field: {tunnel_length:.1f} angstrom")
print(f"field / rough breakdown field ({breakdown:.0f} MV/cm): "
      f"{field / breakdown:.3f}")
print(f"temperature: {temperature:.0f} K, kT = {thermal:.5f} eV")
print(f"Boltzmann occupation ratio, level 2 to 1: {second_ratio:.2e}")
print(f"density / (density of states times kT): {filling:.3f}")
print(f"thermal wave number: {thermal_wave:.4f} 1/angstrom")
print(f"screening wave number: {screen_wave:.4f} 1/angstrom")
print(f"rough thin-layer, long-wavelength screening factor at thermal wave number: {screen_factor:.3f}")
print("no test failed")
```

Output:

```
normal field: 1.00 MV/cm
charge times field f: 0.01000 eV/angstrom
mass: 0.28 free-electron masses
hbar^2/2m: 13.607 eV angstrom^2
Airy length 1/kappa: 11.081 angstrom
level 1: E = 0.2591 eV, mean z = 17.27 angstrom
level 2: E = 0.4530 eV, mean z = 30.20 angstrom
level 3: E = 0.6117 eV, mean z = 40.78 angstrom
M11: 0.010000 eV/angstrom
M22: 0.010000 eV/angstrom
M33: 0.010000 eV/angstrom
M12: 0.010000 eV/angstrom
M13: 0.010000 eV/angstrom
M23: 0.010000 eV/angstrom
M11 converted: 1.0000 MV/cm times e
largest M shift, 180 to 250 sines: 6.0e-07 eV/angstrom
mass 0.07: E1 = 0.4113 eV, M11 = 0.010000, M13 = 0.010000 eV/angstrom
mass 0.28: E1 = 0.2591 eV, M11 = 0.010000, M13 = 0.010000 eV/angstrom
mass 0.90: E1 = 0.1756 eV, M11 = 0.009999, M13 = 0.009999 eV/angstrom
M13 at three times the field: 0.029997 eV/angstrom
<1|d/dz|2>: -0.05157 1/angstrom
corrugation amplitude: 0.10 angstrom
splitting/amplitude, levels 1,2: 0.010000 eV/angstrom
splitting/amplitude, levels 1,3: 0.009999 eV/angstrom
splitting/amplitude, levels 2,3: 0.010000 eV/angstrom
rms roughness: 3.0 angstrom
f times rms roughness: 0.0300 eV
same / (E2-E1): 0.155
acceptor density: 1.0e+18 cm^-3
depletion width: 552.6 angstrom
depletion energy drop: 2.76 eV
acceptor curvature, M11 M22 M33 over f: 0.9683 0.9440 0.9238
electron density: 5.0e+11 cm^-2
electrons' surface field: 0.0905 MV/cm
electrons' own field, M11 M22 M33 over f: 1.0458 1.0202 1.0142
barrier: 1.50 eV
flat finite barrier, no oxide field, M11 M22 M33 over f: 0.9892 0.9883 0.9873
permittivities: 10.0 channel, 9.0 oxide
mean image force / f, level 1: 0.0174
tunnelling exponent, channel mass in oxide, without electrons' field: 45.0
tunnelling path in oxide, without electrons' field: 111.7 angstrom
field / rough breakdown field (8 MV/cm): 0.125
temperature: 300 K, kT = 0.02585 eV
Boltzmann occupation ratio, level 2 to 1: 5.53e-04
density / (density of states times kT): 0.165
thermal wave number: 0.0436 1/angstrom
screening wave number: 0.0184 1/angstrom
rough thin-layer, long-wavelength screening factor at thermal wave number: 0.703
no test failed
```
